# The First Zone-Centre Folded Acoustic Frequency of a Superlattice

## Problem

A superlattice repeats two crystalline layers along $z$ with period $d=5$ nm. Longitudinal sound travels along $z$ with average speed $v=5000$ m/s.

(a) Treat the stack as a medium with this average speed. Find its first nonzero acoustic frequency at the centre of the superlattice Brillouin zone.

(b) Let the layers be GaAs (layer 1) and AlAs (layer 2), stacked along [001], with the rough typical densities and longitudinal speeds

- GaAs: $\rho_1=5300$ kg/m³, $v_1=4700$ m/s;
- AlAs: $\rho_2=3800$ kg/m³, $v_2=5600$ m/s.

Choose the thicknesses to give the stated period and average speed. How far does the answer to (a) move when reflections at the interfaces are included?

The layers are linear elastic continua with perfect interfaces. The stack is infinite and sound is not damped. Frequency is $f$, angular frequency is $\omega=2\pi f$, and $q$ is the Bloch wave number.

## A tempting solution

A periodic stack can reflect a wave strongly when the reflections from successive periods return in phase. The extra path for reflection one period deeper is $2d$, so the first such condition is $2d=\lambda$. Therefore
$$
k=\frac{2\pi}{\lambda}=\frac{\pi}{d},\qquad
f=\frac{vk}{2\pi}=\frac{v}{2d}
=\frac{5000\ \text{m/s}}{2\times5\times10^{-9}\ \text{m}}
=0.5\ \text{THz}.
$$
The acoustic branch folds back at this wave number, so the first folded frequency is 0.5 THz.

## Where it fails

The reflection condition and the arithmetic are right. The fault is in the last sentence: the place where the branch turns back has been taken for the place where it arrives.

A Bloch wave obeys
$$
u(z+d)=e^{iqd}u(z).
$$
Adding $2\pi/d$ to $q$ leaves the factor $e^{iqd}$ unchanged, so all distinct values of $q$ fit in the zone $-\pi/d<q\le\pi/d$. Its centre is $q=0$, where the displacement repeats from one period to the next. A wave with $k=\pi/d$ has instead
$$
e^{ikd}=e^{i\pi}=-1.
$$
Its displacement changes sign from one period to the next, so it lies at the edge of the zone. The value 0.5 THz answers a different question. After the fold, the branch must still cross the zone from edge to centre.

## Part (a): the folded line

In a uniform medium the wave is $u=e^{ikz}$. Comparing its change over one period with the Bloch condition gives
$$
e^{ikd}=e^{iqd}
\quad\Longrightarrow\quad
k=q+\frac{2\pi n}{d},\qquad n=0,\pm1,\pm2,\ldots
$$
Since $\omega=v|k|$,
$$
f=\frac{v}{2\pi}\left|q+\frac{2\pi n}{d}\right|.
$$
At $q=0$ this becomes $f=|n|v/d$. The value $n=0$ is a uniform displacement of the whole stack, with zero frequency. The first nonzero value comes from $n=\pm1$:
$$
f_0=\frac{v}{d}
=\frac{5000\ \text{m/s}}{5\times10^{-9}\ \text{m}}
=1.0\times10^{12}\ \text{Hz}=1.0\ \text{THz}.
$$
One full wavelength now fits in a period. The phonon energy is $hf_0=4.14$ meV. There are two waves at this frequency, one travelling each way. Interface reflections can couple them and split the pair.

### Which average speed?

The crossing times of the layers are $t_1=d_1/v_1$ and $t_2=d_2/v_2$. If there were no reflection, a wave would gain phase $\omega(t_1+t_2)$ in one period. It repeats for the first time when this phase is $2\pi$, so $f(t_1+t_2)=1$. To write this as $f_0=v/d$, the average speed must be defined by
$$
\frac{d}{v}=\frac{d_1}{v_1}+\frac{d_2}{v_2}=t_1+t_2.
$$
This is an average over travel time. When the speeds differ, a mean weighted by thickness does not give the correct phase. Because reflections are left out, $v$ need not be exactly the speed of very long waves in the layered stack.

## Part (b): the two real layers

### Thicknesses and reflection

Put $d_2=d-d_1$ in the definition of $v$ and collect the terms in $d_1$:
$$
d_1\left(\frac1{v_1}-\frac1{v_2}\right)=\frac dv-\frac d{v_2},
\qquad
d_1=\frac{d/v-d/v_2}{1/v_1-1/v_2}=3.133\ \text{nm}.
$$
Then $d_2=1.867$ nm. The crossing times are $t_1=0.6667$ ps and $t_2=0.3333$ ps, and their sum is 1 ps, as required.

The stress is $\rho v^2\,\partial u/\partial z$. For a wave travelling towards positive or negative $z$, the derivative brings down $\pm i\omega/v$, so the stress is $\pm i\omega Zu$, where $Z=\rho v$ is the acoustic impedance. Here
$$
Z_1=24.91\times10^6,\qquad Z_2=21.28\times10^6\ \text{kg/(m}^2\text{s)}.
$$
Send a wave of unit amplitude from layer 1 towards layer 2, with reflected amplitude $R$ and transmitted amplitude $T$. Continuity of displacement and stress gives
$$
1+R=T,\qquad Z_1(1-R)=Z_2T.
$$
Eliminating $T$ gives $Z_1-Z_2=R(Z_1+Z_2)$. The reflection amplitude is therefore
$$
\varepsilon=\frac{Z_1-Z_2}{Z_1+Z_2}=0.0786.
$$
It is small, but the reflections from many periods add, so their effect has to be calculated.

### Even and odd modes

Put $z=0$ at the centre of a GaAs layer. The stack is unchanged by $z\to-z$, and this reflection takes $q=0$ to itself. If $u(z)$ is a zone-centre mode, then $u(z)+u(-z)$ and $u(z)-u(-z)$ satisfy the same equation at the same frequency. The modes may therefore be chosen even or odd. Because they also repeat with period $d$, they have the same parity about the AlAs centre at $z=d/2$.

Define the half-layer phases
$$
a=\frac{\omega t_1}{2},\qquad b=\frac{\omega t_2}{2}.
$$
An even mode is $A\cos(\omega z/v_1)$ in GaAs and $B\cos[\omega(z-d/2)/v_2]$ in AlAs. At the interface $z=d_1/2$, the second argument is $-b$. Continuity of displacement, and of stress divided by $\omega$, gives
$$
A\cos a=B\cos b,\qquad -Z_1A\sin a=Z_2B\sin b.
$$
The sign on the right of the second equation comes from $-\sin(-b)=\sin b$. These two linear equations have a nonzero solution $(A,B)$ when their determinant vanishes:
$$
Z_1\sin a\cos b+Z_2\cos a\sin b=0 .
$$
An odd mode has sines in place of cosines, so
$$
A\sin a=-B\sin b,\qquad Z_1A\cos a=Z_2B\cos b,
$$
and the determinant condition is
$$
Z_2\sin a\cos b+Z_1\cos a\sin b=0 .
$$
The other interface gives the same conditions by symmetry.

### One equation for each parity

Introduce
$$
\theta=a+b=\frac{\omega(t_1+t_2)}2=\frac{\pi f}{f_0},
\qquad
\eta=\frac{t_1-t_2}{t_1+t_2}=\frac13 .
$$
Then $a-b=\eta\theta$, and the product formulas for sines and cosines give
$$
\sin a\cos b=\tfrac12(\sin\theta+\sin\eta\theta),
\qquad
\cos a\sin b=\tfrac12(\sin\theta-\sin\eta\theta).
$$
For the even modes, substitution and multiplication by 2 give
$$
(Z_1+Z_2)\sin\theta+(Z_1-Z_2)\sin\eta\theta=0.
$$
For the odd modes $Z_1$ and $Z_2$ change places, which reverses the sign of the second term. Dividing by $Z_1+Z_2$,
$$
\sin\theta=-\varepsilon\sin\eta\theta\quad\text{(even)},
\qquad
\sin\theta=+\varepsilon\sin\eta\theta\quad\text{(odd)}.
$$

### Why the pair is near $f_0$, and why it is the first

Both equations require $|\sin\theta|\le|\varepsilon|$. Let $\alpha=\arcsin|\varepsilon|$, and take $0<|\varepsilon|<1/\sqrt2$. Positive solutions below the region around $2\pi$ can then lie in two places: $0<\theta\le\alpha$ or $|\theta-\pi|\le\alpha$.

The first place is empty. Since $|\eta|<1$ and $\theta<\pi/2$ there, $|\sin\eta\theta|<\sin\theta$. Multiplication by $|\varepsilon|<1$ makes the right-hand side smaller still, so the two sides cannot be equal.

In the second place, consider $g(\theta)=\sin\theta-\sigma\varepsilon\sin\eta\theta$, with $\sigma=-1$ for even and $+1$ for odd modes. At $\theta=\pi-\alpha$ the first term is $|\varepsilon|$, so $g\ge0$. At $\theta=\pi+\alpha$ it is $-|\varepsilon|$, so $g\le0$. Between them,
$$
g'(\theta)=\cos\theta-\sigma\varepsilon\eta\cos\eta\theta
\le-\sqrt{1-\varepsilon^2}+|\varepsilon|<0 .
$$
The last inequality holds because $|\varepsilon|<1/\sqrt2$. Thus $g$ falls steadily and has one zero. There is one even and one odd mode, no nonzero zone-centre mode lies below them, and both obey
$$
|f-f_0|\le\frac{f_0}{\pi}\arcsin|\varepsilon|=0.025\ \text{THz}.
$$
This is a limit on the shift from $f_0$, not the shift itself.

### The two frequencies

Write $\theta=\pi+x$ with small $x$. Then $\sin\theta=-\sin x\approx-x$, while to leading order $\sin\eta\theta\approx\sin\pi\eta$. Hence
$$
x\approx-\sigma\varepsilon\sin\pi\eta,
\qquad
f\approx f_0\left(1-\frac{\sigma\varepsilon\sin\pi\eta}{\pi}\right).
$$
With $\sin(\pi/3)=0.866$, the fractional shift has size $0.0786\times0.866/\pi=0.0217$. The first-order frequencies are 0.9783 THz (odd) and 1.0217 THz (even).

Solving the two parity equations numerically, without expansion, gives
$$
f_{\text{odd}}=0.9786\ \text{THz},\qquad
f_{\text{even}}=1.0220\ \text{THz}.
$$
The splitting is 0.0434 THz. The fourth decimal serves to compare solutions of this model; the rough material data do not fix a real sample so finely. With the slightly different inputs $\rho_1=5317$ kg/m³, $v_1=4727$ m/s, $\rho_2=3760$ kg/m³, $v_2=5654$ m/s, and the thicknesses chosen again for the same $d$ and $v$ ($d_1=3.33$ nm), the pair moves to 0.975 and 1.026 THz and the splitting to 0.051 THz.

Both full solutions lie about 0.0003 THz above their first-order values. The next term explains this. Keeping the change of $\sin\eta\theta$ with $x$,
$$
-x\approx\sigma\varepsilon(\sin\pi\eta+\eta x\cos\pi\eta).
$$
Insert the first-order $x$ in the last term and use $\sigma^2=1$:
$$
x\approx-\sigma\varepsilon\sin\pi\eta
+\varepsilon^2\eta\sin\pi\eta\cos\pi\eta .
$$
The new term does not contain $\sigma$, so it moves both lines the same way. Its contribution to $f/f_0$ is
$$
\frac{0.0786^2\times0.333\times0.866\times0.500}{\pi}\approx0.0003 .
$$

## What separates the two modes

Use travel time $s$ as the coordinate, with $ds=dz/v$ and $s=0$ at the GaAs centre. The elastic energy density $\tfrac12\rho v^2(\partial u/\partial z)^2$, integrated over $dz=v\,ds$, becomes $\tfrac12Z(\partial u/\partial s)^2$ integrated over $ds$. The kinetic energy contains $\tfrac12Z\omega^2u^2$ in the same way. Equality of their time averages in a normal mode gives
$$
\omega^2=\frac{\int Z(\partial u/\partial s)^2ds}{\int Zu^2ds}.
$$
By Rayleigh's principle, a first-order error in the mode shape leaves no first-order error in this ratio. The cosine and sine of the uniform medium may therefore be used. With $\tau=t_1+t_2$ and $\omega_0=2\pi/\tau$, the even mode $u=\cos\omega_0s$ gives
$$
\frac{\omega^2}{\omega_0^2}\approx
\frac{\int Z\sin^2\omega_0s\,ds}{\int Z\cos^2\omega_0s\,ds}.
$$
For the odd mode the fraction is inverted. The two integrals differ by
$$
\int Z(\cos^2\omega_0s-\sin^2\omega_0s)\,ds
=\int Z\cos2\omega_0s\,ds
=-(Z_1-Z_2)\frac{\tau}{2\pi}\sin\pi\eta .
$$
To obtain the last form, note that $\cos2\omega_0s$ integrates to zero over a period, so its AlAs integral is minus its GaAs integral. The latter is $(\tau/2\pi)\sin(2\pi t_1/\tau)$. Since $t_1/\tau=(1+\eta)/2$, the sine equals $-\sin\pi\eta$.

For these layers the difference is negative. The even mode has less impedance-weighted motion and more impedance-weighted strain, so its frequency is higher. The odd mode, with nodes at both layer centres, is lower.

## Two cases without splitting

If $Z_1=Z_2$, then $\varepsilon=0$ and both parity equations reduce to $\sin\theta=0$. The first nonzero solution is $f=f_0$, twice, even if the speeds differ. Nothing is reflected, and travel time alone sets the frequency.

If $t_1=t_2$, then $\eta=0$, and again $\sin\theta=0$ for both parities, whatever the impedances. At $f_0$ each layer is then half a wavelength thick. Reflections from its front and back faces have opposite signs, while the round trip adds a phase $2\pi$, so to leading order in the reflection amplitude they cancel. The parity equations show that the degeneracy does not depend on that approximation. A missing splitting at the zone centre therefore does not prove that the impedances match.

## What happens at 0.5 THz

The tempting answer can now be given its proper place. At $q=\pi/d$ the displacement reverses after each period. A mode even about the GaAs centre is then odd about the AlAs centre:
$$
u(d/2+s')=-u(-d/2+s')=-u(d/2-s'),
$$
where $s'$ is distance from the AlAs centre. Matching a cosine in GaAs to a sine in AlAs gives
$$
A\cos a=-B\sin b,\qquad -Z_1A\sin a=Z_2B\cos b,
$$
so $Z_2\cos a\cos b=Z_1\sin a\sin b$. With the product formulas this becomes
$$
\cos\theta=\varepsilon\cos\eta\theta .
$$
Exchanging sine and cosine gives the other mode, $\cos\theta=-\varepsilon\cos\eta\theta$. For small $\varepsilon$ both have $\theta$ near $\pi/2$, and hence $f$ near $f_0/2$.

A finite-element solution of the elastic wave equation, with 250 linear elements in each layer and the sign reversal imposed across one period, gives 0.4780 and 0.5214 THz. This is the first gap of the superlattice. Its width nearly equals the zone-centre splitting because the leading-order factors, $\cos(\pi\eta/2)$ and $\sin\pi\eta$, are equal for $\eta=1/3$. Other thickness ratios generally give different widths.

## How far a real stack may depart

GaAs/AlAs superlattices with periods of a few nanometres are real structures, and the parameters used here are rough but typical. The following estimates give the size of several effects; mixing of atoms at the interfaces is not among them.

**Averaging the speed.** The thickness-weighted mean is
$$
\frac{3.133\times4700+1.867\times5600}{5}\ \text{m/s}=5036\ \text{m/s},
$$
which would give 1.007 THz. The error relative to $f_0$ is 0.7% here. With $w=d_1/d$ it equals $w(1-w)(v_1-v_2)^2/(v_1v_2)$, so at fixed thickness fractions it grows with the contrast in speed.

**Whole atomic planes.** Equivalent planes are roughly 0.283 nm apart. The calculated AlAs thickness is about 6.6 such spacings, so a sharp, perfectly repeated stack cannot have precisely these thicknesses. One extra GaAs spacing in every period, with the AlAs thickness held fixed, adds $0.283/4.7=0.060$ ps to the travel time. It lowers $f_0$ to $1/1.060=0.943$ THz, a change of $-5.7\%$. This exceeds the shift of either line caused by reflection.

**Atomic dispersion.** A continuum has no atomic spacing. To size the error, take a chain of alternating masses $m,m'$ joined by equal springs $K$, with cell length $c=0.283$ nm. Its two amplitudes $U,V$ obey
$$
(2K-m\omega^2)U=2KV\cos\frac{kc}{2},\qquad
(2K-m'\omega^2)V=2KU\cos\frac{kc}{2}.
$$
The lower solution at $k=2\pi/d$ is compared with the chain's own long-wave line, $\omega=kc\sqrt{K/[2(m+m')]}$. The spring constant cancels. Masses of 69.7 and 74.9 atomic mass units for GaAs give $-0.13\%$; 27.0 and 74.9 for AlAs give $-0.22\%$. Inside each layer the wave number at $f_0$ is $2\pi f_0/v_1$ or $2\pi f_0/v_2$ rather than $2\pi/d$; these give about $-0.15\%$ for GaAs and $-0.18\%$ for AlAs. In this simple chain the correction is small at 1 THz.

**Temperature.** With a rough fractional loss of speed of 0.006% per kelvin, warming by 100 K lowers the frequency by 0.6%. Thermal expansion is left out of this estimate.

**Optical observation.** Light scattered straight back does not select $q=0$. Light of wavelength $\lambda_0$ in vacuum has wave number $2\pi n_r/\lambda_0$ in a medium of index $n_r$. Its reversal transfers twice this amount, if the small change in light frequency is neglected:
$$
q=\frac{4\pi n_r}{\lambda_0}
=\frac{4\pi\times3.5}{800\ \text{nm}}=0.055\ \text{nm}^{-1}.
$$
The index is a rough value. This $q$ is about 9% of the zone-edge value $0.628$ nm$^{-1}$. The same finite-element method, now with the factor $e^{iqd}$ across the period, gives lines at 0.9515 and 1.0491 THz. Their separation, 0.098 THz, is more than twice the zone-centre splitting. Reading it as the zone-centre gap would therefore be wrong.

The answer to (a) is 1.0 THz. In (b), reflections replace this single value by a pair at about 0.98 and 1.02 THz, each roughly 2% from $f_0$. For an actual stack with these nominal layers, one 0.283 nm spacing added to one layer in every period, with the other layer unchanged, lowers $f_0$ by about 5 to 6%, more than that shift. A spacing moved from one layer to the other at fixed period changes the travel time by only $0.283/4.7-0.283/5.6\approx0.010$ ps, or about 1%, which is less.
